# Radiative Lifetime of an Electron and Heavy-Hole Pair in Gallium Arsenide: test program

```python
# Result under test: radiative lifetime tau of a spin-allowed GaAs electron and
# heavy-hole pair with unit envelope overlap,
#   1/tau = (2/3) * alpha * n * omega * E_P / (m0 c^2).
# alpha: fine-structure constant; n: phase index; hbar*omega: photon energy;
# E_P = 2 P^2/m0: Kane energy; P = |<S|p_x|X>|: interband momentum element.
# Band calculations use eV and nm; the photon mode sum uses SI units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import roots_genlaguerre

# Rough typical room-temperature GaAs values
kane_energy = 28.0
index, group_index = 3.6, 4.4
photon_energy = 1.42
spin_orbit = 0.34
mass_e, mass_hh, mass_lh = 0.067, 0.50, 0.08
static_eps = 12.9
temperature = 300.0
hole_density_cm3 = 1e18

eV = sc.e
kT = sc.k * temperature / eV
kin = sc.hbar**2 / (2 * sc.m_e) / eV * 1e18       # hbar^2/2m0, eV nm^2
rest_energy = sc.m_e * sc.c**2 / eV
omega = photon_energy * eV / sc.hbar


def pair_rate(e_p, energy):
    return (2 / 3) * sc.alpha * index * (energy * eV / sc.hbar) * e_p / rest_energy


rate = pair_rate(kane_energy, photon_energy)
tau_ns = 1e9 / rate

# Bloch states: orbitals S, X, Y, Z times spin up, down
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
orbital_L = np.zeros((3, 4, 4), complex)
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    orbital_L[i, j + 1, k + 1] = -1j
    orbital_L[i, k + 1, j + 1] = 1j
momentum = np.zeros((3, 8, 8), complex)           # in units of P
for i in range(3):
    orb = np.zeros((4, 4), complex)
    orb[0, i + 1], orb[i + 1, 0] = 1j, -1j
    momentum[i] = np.kron(orb, np.eye(2))
L_dot_sigma = sum(np.kron(orbital_L[i], pauli[i]) for i in range(3))
s_proj = np.kron(np.diag([1.0, 0, 0, 0]), np.eye(2))
p_proj = np.eye(8) - s_proj
band_edges = (photon_energy * s_proj + spin_orbit / 3 * L_dot_sigma
              - spin_orbit / 3 * p_proj)
J_z = np.kron(orbital_L[2], np.eye(2)) + np.kron(np.eye(4), pauli[2]) / 2


def strengths(states, electrons, holes):
    vec = np.array([states[:, holes].conj().T @ m @ states[:, electrons]
                    for m in momentum])
    return np.sum(abs(vec)**2, axis=0)            # rows: holes, columns: electrons


# A small J_z term labels the degenerate states without mixing different J
_, edge_states = np.linalg.eigh(band_edges + 1e-3 * J_z)
hh_table = strengths(edge_states, [6, 7], [2, 5])
lh_table = strengths(edge_states, [6, 7], [3, 4])
assert np.allclose(hh_table, np.eye(2), atol=1e-10)
assert np.allclose(lh_table.sum(axis=0), 1, atol=1e-10)


def kane_bands(k):
    direction = np.array([1.0, 2.0, 2.0]) / 3
    coupling = sum(direction[i] * momentum[i] for i in range(3))
    return np.linalg.eigh(band_edges + kin * k**2 * np.eye(8)
                          + np.sqrt(kane_energy * kin) * k * coupling)


small_k = 1e-3
energies, states = kane_bands(small_k)
assert np.allclose(strengths(states, [6, 7], [4, 5]).sum(axis=0), 1, atol=1e-4)
mass_bracket = 2 / (3 * photon_energy) + 1 / (3 * (photon_energy + spin_orbit))
inverse_mass = (energies[7] - photon_energy) / (kin * small_k**2)
assert abs(inverse_mass / (1 + kane_energy * mass_bracket) - 1) < 1e-3
kane_from_mass = (1 / mass_e - 1) / mass_bracket

# Golden-rule sum over the plane-wave modes of a periodic box with dispersion
shell_radius, relative_width = 40.3, 0.02
box = 2 * np.pi * shell_radius * sc.c / (index * omega)
m = np.arange(-48, 49)
mx, my, mz = np.meshgrid(m, m, m, indexing="ij")
radius = np.sqrt(mx**2 + my**2 + mz**2)
keep = (radius > 25) & (radius < 48)
unit = np.array([mx[keep], my[keep], mz[keep]]) / radius[keep]
slope = group_index - index                       # omega dn/domega at the line
q = index * radius[keep] / shell_radius           # c K / omega_line
b = index - slope
x = (-b + np.sqrt(b**2 + 4 * slope * q)) / (2 * slope)
n_mode = index + slope * (x - 1)
# Electric part d(omega n^2)/domega plus magnetic part n^2
energy_factor = (n_mode**2 + 2 * x * n_mode * slope) + n_mode**2
field_sq = sc.hbar * omega * x / (sc.epsilon_0 * energy_factor * box**3)
potential_sq = field_sq / (omega * x)**2
P_si = np.sqrt(sc.m_e * kane_energy * eV / 2)
p_vec = P_si * np.array([edge_states[:, 5].conj() @ mom @ edge_states[:, 7]
                         for mom in momentum])
transverse = np.sum(abs(p_vec)**2) - abs(p_vec @ unit)**2
line = np.exp(-(x - 1)**2 / (2 * relative_width**2))
line /= np.sqrt(2 * np.pi) * relative_width * sc.hbar * omega
mode_rate = (2 * np.pi / sc.hbar * (sc.e / sc.m_e)**2
             * np.sum(potential_sq * transverse * line))
assert abs(mode_rate / rate - 1) < 3e-3           # finite line width and box
assert 0.4 < tau_ns < 0.6

# Mean hole occupation seen by a thermal electron, with Fermi statistics
k_grid = np.linspace(0, 4, 8001)
dk = k_grid[1] - k_grid[0]
hole_masses = np.array([mass_hh, mass_lh])
electron_weight = k_grid**2 * np.exp(-kin * k_grid**2 / (mass_e * kT))
electron_weight /= electron_weight.sum()


def occupations(density_nm3):
    def fermi(eta):
        arg = kin * k_grid**2 / (hole_masses[:, None] * kT) - eta
        return 1 / (np.exp(arg) + 1)

    def excess(eta):
        return np.sum(k_grid**2 * fermi(eta)) * dk / np.pi**2 / density_nm3 - 1
    return fermi(brentq(excess, -25, 5)) @ electron_weight


N_v = 2 * (kT / (4 * np.pi * kin))**1.5 * np.sum(hole_masses**1.5)
overlap = (hole_masses / (mass_e + hole_masses))**1.5
assert abs(occupations(1e-6).sum() / (1e-6 / N_v * overlap.sum()) - 1) < 1e-3
density = hole_density_cm3 * 1e-21
occupied = occupations(density)
dilute = density / N_v * overlap.sum()

# Coulomb enhancement from the radial s-wave equation
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * static_eps) * 1e9    # eV nm
screening = np.sqrt(kT / (4 * np.pi * coulomb * density))
reduced = mass_e * hole_masses / (mass_e + hole_masses)
bohr = 2 * kin / (reduced * coulomb)


def enhancement(k, a, inverse_length, r_end):
    def k_squared(r):
        return k**2 + 2 / (a * r) * np.exp(-r * inverse_length)
    r0 = 1e-5
    sol = solve_ivp(lambda r, u: [u[1], -k_squared(r) * u[0]], (r0, r_end),
                    [r0 - r0**2 / a, 1 - 2 * r0 / a], method="DOP853",
                    rtol=1e-8, atol=1e-11)
    u, du = sol.y[:, -1]
    local_k = np.sqrt(k_squared(r_end))
    return 1 / (k * (local_k * u**2 + du**2 / local_k))


k_pair = np.sqrt(1.5 * kT * reduced[0] / kin)
eta = 1 / (k_pair * bohr[0])
sommerfeld = 2 * np.pi * eta / (1 - np.exp(-2 * np.pi * eta))
assert abs(enhancement(k_pair, bohr[0], 0.0, 1000.0) / sommerfeld - 1) < 1e-3


def thermal_enhancement(band, order):
    nodes, weights = roots_genlaguerre(order, 0.5)
    values = [enhancement(np.sqrt(t * kT * reduced[band] / kin), bohr[band],
                          1 / screening, 25 * screening) for t in nodes]
    return np.dot(weights, values) / weights.sum()


coulomb_factor = np.array([thermal_enhancement(b, 12) for b in range(2)])
assert abs(thermal_enhancement(0, 20) / coulomb_factor[0] - 1) < 0.01

tau_dilute = tau_ns / dilute
tau_fermi = tau_ns / occupied.sum()
tau_coulomb = tau_ns / np.dot(occupied, coulomb_factor)
_, thermal_states = kane_bands(k_pair)
s_factor = strengths(thermal_states, [6, 7], [4, 5]).sum() / 2
photon_k = index * omega / sc.c * 1e-9
dipole_length = np.sqrt(kane_energy * kin) / photon_energy
random_spin_tau = tau_ns / hh_table.mean()


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Kane energy E_P", kane_energy, "eV")
show("phase index n", index)
show("group index used in mode sum", group_index)
show("photon energy", photon_energy, "eV")
show("vacuum wavelength", 2 * np.pi * sc.c / omega * 1e9, "nm")
show("angular frequency", omega, "1/s", 4)
show("fine-structure constant", sc.alpha, "", 5)
show("electron rest energy", rest_energy, "eV", 6)
show("ratio E_P/(m0 c^2)", kane_energy / rest_energy, "", 4)
show("oscillator strength E_P/(hbar omega)", kane_energy / photon_energy)
show("dipole length", dipole_length, "nm")
show("pair emission rate, formula", rate, "1/s", 4)
show("pair emission rate, mode sum", mode_rate, "1/s", 4)
show("PAIR LIFETIME, spin allowed", tau_ns, "ns")
show("PAIR LIFETIME, spin allowed", tau_ns * 1e3, "ps")
show("heavy-hole strength, matching spin / P^2", hh_table[1, 1])
show("heavy-hole strength, opposite spin / P^2", round(hh_table[0, 1], 9))
show("light-hole strength, both spins / P^2", lh_table[:, 1].sum())
show("pair lifetime, inverse of spin-averaged rate", random_spin_tau, "ns")
show("temperature", temperature, "K")
show("thermal energy kT", kT * 1e3, "meV")
show("hole density", hole_density_cm3, "cm^-3")
show("electron mass", mass_e, "m0")
show("heavy-hole mass", mass_hh, "m0")
show("light-hole mass", mass_lh, "m0")
show("spin-orbit splitting", spin_orbit, "eV")
show("static relative permittivity", static_eps)
show("valence density of states N_v", N_v * 1e21, "cm^-3")
show("mean heavy-hole occupation", occupied[0])
show("mean light-hole occupation", occupied[1])
show("LED electron lifetime, dilute-hole formula", tau_dilute, "ns")
show("LED electron lifetime, Fermi holes", tau_fermi, "ns")
show("Debye screening length", screening, "nm")
show("heavy-hole exciton Bohr radius", bohr[0], "nm")
show("unscreened Sommerfeld factor at 1.5 kT", sommerfeld)
show("screened Coulomb factor, heavy hole", coulomb_factor[0])
show("screened Coulomb factor, light hole", coulomb_factor[1])
show("LED electron lifetime with screened Coulomb", tau_coulomb, "ns")
show("thermal pair wave vector", k_pair, "1/nm")
show("photon wave vector in GaAs", photon_k, "1/nm")
show("rate factor from s character at thermal k", s_factor)
show("rate factor from photon energy + 1.5 kT", 1 + 1.5 * kT / photon_energy)
show("E_P from electron mass, no remote bands", kane_from_mass, "eV")
show("pair lifetime with that E_P", 1e9 / pair_rate(kane_from_mass, photon_energy), "ns")
print("tests ok")
```

Running it gives:

```
Kane energy E_P: 28 eV
phase index n: 3.6
group index used in mode sum: 4.4
photon energy: 1.42 eV
vacuum wavelength: 873 nm
angular frequency: 2.157e+15 1/s
fine-structure constant: 0.0072974
electron rest energy: 510999 eV
ratio E_P/(m0 c^2): 5.479e-05
oscillator strength E_P/(hbar omega): 19.7
dipole length: 0.727 nm
pair emission rate, formula: 2.07e+09 1/s
pair emission rate, mode sum: 2.071e+09 1/s
PAIR LIFETIME, spin allowed: 0.483 ns
PAIR LIFETIME, spin allowed: 483 ps
heavy-hole strength, matching spin / P^2: 1
heavy-hole strength, opposite spin / P^2: 0
light-hole strength, both spins / P^2: 1
pair lifetime, inverse of spin-averaged rate: 0.966 ns
temperature: 300 K
thermal energy kT: 25.9 meV
hole density: 1e+18 cm^-3
electron mass: 0.067 m0
heavy-hole mass: 0.5 m0
light-hole mass: 0.08 m0
spin-orbit splitting: 0.34 eV
static relative permittivity: 12.9
valence density of states N_v: 9.44e+18 cm^-3
mean heavy-hole occupation: 0.0833
mean light-hole occupation: 0.0416
LED electron lifetime, dilute-hole formula: 3.71 ns
LED electron lifetime, Fermi holes: 3.87 ns
Debye screening length: 4.29 nm
heavy-hole exciton Bohr radius: 11.6 nm
unscreened Sommerfeld factor at 1.5 kT: 2.49
screened Coulomb factor, heavy hole: 2.52
screened Coulomb factor, light hole: 1.89
LED electron lifetime with screened Coulomb: 1.67 ns
thermal pair wave vector: 0.245 1/nm
photon wave vector in GaAs: 0.0259 1/nm
rate factor from s character at thermal k: 0.974
rate factor from photon energy + 1.5 kT: 1.03
E_P from electron mass, no remote bands: 21.1 eV
pair lifetime with that E_P: 0.64 ns
tests ok
```
